**The decision and its answer**

Before an auxiliary-field quantum Monte Carlo (AFQMC) run with Cholesky-factorized integrals, one has to choose which form of the two-electron integrals to keep in memory for the energy estimator. The choice fixes the cost of every energy evaluation for every walker. For a single-determinant trial, one index of each Cholesky vector can be contracted with the trial orbitals once, before the run starts. The walker then enters the local energy through one M×N matrix per spin,

Θ = Φ(Ψ†Φ)⁻¹,

and exchange costs of order XN²M multiplications per spin. Here M is the number of orbitals, N the number of electrons of the spin considered, and X the number of Cholesky vectors. The columns of Ψ and Φ hold the occupied orbitals of trial and walker.

This count leaves out the one-time rotation and the formation of Θ. It is the cost of one particular route and not a lower bound: a stored four-index tensor can need fewer multiplications, as the example below shows.

**Conventions**

Hartree atomic units are used. The orbital basis is real and orthonormal, and

H = E₀ + Σ_pq,σ h_pq c†_pσ c_qσ + ½ Σ_pqrs,στ (pr|qs) c†_pσ c†_qτ c_sτ c_rσ,

(pr|qs) = Σ_g L^g_pr L^g_qs, g = 1…X.

E₀ is the nuclear repulsion. Each L^g is real, symmetric and the same for both spins. Ψ and Φ may be complex, and their columns need not be orthonormal. The one requirement is that Ψ†Φ be invertible for each spin, so that the local energy

E_L = ⟨Ψ|H|Φ⟩/⟨Ψ|Φ⟩

exists. In the derivation Ψ and Φ denote spin-orbital matrices, block diagonal in spin; the blocks are separated afterwards.

**Why Θ is sufficient**

A determinant is built from its matrix by

|Φ⟩ = ∏_i (Σ_p Φ_pi c†_p)|0⟩.

Replacing Φ by ΦR, with R invertible, mixes the occupied orbitals. By antisymmetry this multiplies the state by det R. The choice R = (Ψ†Φ)⁻¹ gives

|Θ⟩ = |Φ⟩/det(Ψ†Φ), Ψ†Θ = 1.

Since ⟨Ψ|Φ⟩ = det(Ψ†Φ), it follows that ⟨Ψ|Θ⟩ = 1 and

E_L = ⟨Ψ|H|Θ⟩.

Θ is therefore the walker's determinant, normalized to unit overlap with the trial. It does not depend on which matrix represents that determinant: for Φ' = ΦR,

Θ' = ΦR(Ψ†ΦR)⁻¹ = ΦRR⁻¹(Ψ†Φ)⁻¹ = Θ.

What Θ has lost is the factor det(Ψ†Φ). The walker's weight needs that factor, so it must be computed separately. Θ has as many entries as Φ; the saving comes from the way it meets the integrals.

**One-body averages**

For a matrix A let Â = Σ_pq A_pq c†_p c_q. The commutator [Â, c†_q] = Σ_p A_pq c†_p implies

e^{αÂ} c†_q e^{−αÂ} = Σ_p c†_p (e^{αA})_pq.

Because Â|0⟩ = 0, the exponential turns a determinant into another determinant, with matrix e^{αA}Θ. Hence

⟨Ψ|e^{αÂ}|Θ⟩ = det(Ψ†e^{αA}Θ).

The matrix inside the determinant is the unit matrix at α = 0. There the derivative of a determinant is the trace of the derivative of its matrix, so

⟨Â⟩ = tr(Ψ†AΘ),

where ⟨…⟩ means ⟨Ψ|…|Φ⟩/⟨Ψ|Φ⟩. Writing out the trace,

⟨Â⟩ = Σ_pq A_pq Σ_i Θ_qi Ψ*_pi,

and comparing with ⟨Â⟩ = Σ_pq A_pq G_pq identifies the Green's function

G_pq = ⟨c†_p c_q⟩ = (ΘΨ†)_qp.

The index order is reversed on the right. G is an M×M matrix of rank N per spin, and the energy can be obtained without forming it.

**Two-body averages**

Take two one-body operators Â and B̂ and define

W(α,β) = Ψ†e^{αA}e^{βB}Θ, ⟨e^{αÂ}e^{βB̂}⟩ = det W.

The first derivative is

∂_α det W = det W · tr(W⁻¹∂_αW).

Differentiating again, with ∂_βW⁻¹ = −W⁻¹(∂_βW)W⁻¹, gives

∂_β∂_α det W = det W [tr(W⁻¹∂_βW) tr(W⁻¹∂_αW) − tr(W⁻¹∂_βW W⁻¹∂_αW) + tr(W⁻¹∂_β∂_αW)].

At α = β = 0 one has W = 1, ∂_αW = Ψ†AΘ ≡ a, ∂_βW = Ψ†BΘ ≡ b and ∂_β∂_αW = Ψ†ABΘ. Therefore

⟨ÂB̂⟩ = tr a · tr b − tr(ab) + tr(Ψ†ABΘ).

The Hamiltonian contains the normal-ordered product instead. From c_r c†_q = δ_rq − c†_q c_r and −c_r c_s = c_s c_r,

c†_p c_r c†_q c_s = δ_rq c†_p c_s + c†_p c†_q c_s c_r.

Multiplied by A_pr B_qs and summed, the delta term is the one-body operator with matrix AB. Its average is tr(Ψ†ABΘ), which cancels the last term above:

Σ_pqrs A_pr B_qs ⟨c†_p c†_q c_s c_r⟩ = tr a · tr b − tr(ab).  (1)

Choosing A and B with a single nonzero element each, A_pr = 1 and B_qs = 1, gives tr a = G_pr, tr b = G_qs and tr(ab) = Σ_ij Ψ*_pi Θ_rj Ψ*_qj Θ_si = G_ps G_qr. This is the familiar factorization

⟨c†_p c†_q c_s c_r⟩ = G_pr G_qs − G_ps G_qr.

**The energy in half-rotated form**

Set A = B = L^g in (1). Since L^g acts equally on both spins and does not mix them, a is block diagonal with blocks

f^gσ = Λ^gσ Θ_σ, Λ^gσ = Ψ_σ†L^g.

Λ is N×M and f is N×N. The trace of a is the sum of the two block traces, and the trace of a² is the sum of the traces of the squared blocks. With the factor ½ from H,

E₁ = Σ_σ tr[(Ψ_σ†h)Θ_σ],

E_J = ½ Σ_g (Σ_σ tr f^gσ)²,

E_K = −½ Σ_g Σ_σ Σ_ij f^gσ_ij f^gσ_ji,

E_L = E₀ + E₁ + E_J + E_K.  (2)

The stored arrays Ψ†h and Λ contain no walker data, and Θ contains everything that is needed from the walker. The mean of the operator coupled to auxiliary field g, which enters the force bias, is Σ_σ tr f^gσ, so it comes from the same arrays.

Two features of (2) serve as quick checks. Opposite spins interact through E_J alone, because no block connects them. If a spin has one electron, its f^g is a single number, and ½(f^g)² from E_J cancels −½(f^g)² from E_K: an electron does not repel itself.

**Pseudocode**

Once per trial:

    for each spin s:
        hrot[s] = Psi[s]^dagger h
        for each g:
            Lrot[s][g] = Psi[s]^dagger L[g]

For each walker at which the energy is measured:

    E1 = 0;  EK = 0;  t[1..X] = 0
    for each spin s:
        S = Psi[s]^dagger Phi[s]
        solve Theta S = Phi[s] for Theta
        E1 += trace(hrot[s] Theta)
        for each g:
            f = Lrot[s][g] Theta
            t[g] += trace(f)
            EK -= 0.5 * sum_ij f[i,j] f[j,i]
    EJ = 0.5 * sum_g t[g]^2
    return E0 + E1 + EJ + EK

The loop over g can be run as one matrix product by stacking the Λ^g into an (XN)×M matrix. This needs XN² numbers of temporary storage per spin, which processing g in batches reduces. At steps where the force bias is wanted but the energy is not, the diagonal of f suffices.

**Cost**

For one vector g and one spin, f has N² elements, each a sum of M products. The contraction Σ_ij f_ij f_ji adds N² products. For all vectors,

exchange: XN²M + XN² = XN²(M+1).

The traces alone require N diagonal elements of M products each, or XNM in all. The one-body term needs NM. Forming Θ takes of order MN² + N³, without a factor X. Exchange is thus the leading term of the estimator when X is large and N > 1.

Other orders of contraction give the same E_K at a different price:

- Dense Green's function. With P = ΘΨ†, one forms L^gP and then tr(L^gP L^gP). This takes M³ + M² products per vector. The ratio to the half-rotated route is M²(M+1)/[N²(M+1)] = (M/N)².
- Unrotated vectors. One forms L^gΘ, then Ψ†(L^gΘ), then the contraction. This takes M²N + N²M + N² products per vector.
- Four-index tensor. One precomputes K_(is),(jq) = Σ_g Λ^g_iq Λ^g_js. Then Σ_g tr(f^gf^g) = Σ K_(is),(jq) Θ_si Θ_qj, a quadratic form in a vector of length NM. It takes N²M² + NM products in total, whatever X is.

The one-time rotation takes NM² products per vector. The unrotated route spends this amount more than the half-rotated one in each evaluation, so in multiplications the rotation is repaid by the first walker energy.

The comparison with the tensor has two sides. The half-rotated route needs about X/M times as many multiplications, while the tensor, stored in full, occupies NM/X times as much memory as Λ. Its symmetry under exchange of (is) and (jq) would allow nearly half of this storage to be saved; the memory figures below do not use it. If X grows in proportion to M, both routes cost of order N²M² per walker. The memory ratio then grows in proportion to N, which favours the factorized form in large systems. Building the tensor by direct summation also takes XN²M² products once.

**Worked example: SiH₄**

The molecule is tetrahedral with a chosen bond length of 2.80 bohr, in the cc-pVDZ basis with all electrons included. This gives M = 38 and N = 9 per spin. Pivoted Cholesky decomposition with a threshold of 10⁻⁶ hartree yields X = 279 vectors. The trial is the restricted Hartree–Fock (RHF) determinant, written in symmetrically orthogonalized atomic orbitals.

The walker is obtained from the trial by one random kick,

Φ = exp(i√τ Σ_g x_g L^g)Ψ,

with τ = 0.01 inverse hartree and x_g drawn from a normal distribution of unit variance. Both spins receive the same kick. The one-body propagator and the mean-field shift are omitted, so this is a test of the estimator on one complex walker and not an AFQMC energy of the molecule.

The real parts, in hartree, add up as

21.312227 − 445.528117 + 154.749091 − 21.778361 = −291.245160,

in the order E₀, E₁, E_J, E_K. The imaginary parts of the last three are

−0.622410 + 0.694216 − 0.071632 = 0.000174.

A complex value is legitimate, because E_L has different states on its two sides. For the same reason a value below the RHF energy, here by 0.002281 hartree, does not violate the variational principle.

The strong cancellation of the imaginary parts follows from the trial. In the canonical molecular orbitals of the RHF calculation, with i, j occupied and a, b virtual, Ψ is a unit block above a zero block. The condition Ψ†Θ = 1 then forces Θ to be a unit block above an (M−N)×N block T. With equal spins,

f^g_ij = L^g_ij + u^g_ij, u^g_ij = Σ_a L^g_ia T_aj,

and the two-body energy is Σ_g [2(tr f^g)² − tr(f^gf^g)]. The terms without T give the RHF energy. The terms linear in T are

2Σ_ia h_ia T_ai + Σ_g [4 Σ_j L^g_jj Σ_ia L^g_ia T_ai − 2 Σ_ij L^g_ji u^g_ij].

In the last sum, exchanging the names i and j gives Σ_g Σ_ij L^g_ij u^g_ji = Σ_ija (ij|ja) T_ai. The linear terms are therefore

2 Σ_ia T_ai {h_ia + Σ_j [2(ia|jj) − (ij|ja)]} = 2 Σ_ia F_ia T_ai.

F is the Fock matrix, whose occupied–virtual block vanishes at RHF convergence (Brillouin's theorem). What remains is quadratic:

2(tr u^g)² − tr(u^gu^g), summed over g.

Its first part is 2Σ(ia|jb)T_ai T_bj. Its second is −Σ(ia|jb)T_aj T_bi, which becomes −Σ(ib|ja)T_ai T_bj when a and b exchange names. Thus

E_L = E_RHF + Σ_ijab [2(ia|jb) − (ib|ja)] T_ai T_bj.  (3)

E₁, E_J and E_K each contain terms linear in T, but these cancel in the sum. The largest |T_ai| is 0.0394, so the quadratic remainder is small. Evaluated with exact integrals, the sum in (3) is −0.002283 + 0.000174i hartree. The half-rotated energy minus E_RHF is −0.002281 + 0.000174i hartree.

The difference of about 2×10⁻⁶ hartree comes from the truncated Cholesky expansion: relative to exact integrals, the half-rotated local energy is in error by 2.4×10⁻⁶ hartree. This exceeds the threshold, which is no contradiction. The threshold bounds the error of individual integrals over atomic orbitals, and the energy sums many of them.

The exchange cost for one spin is

279 × 9² × (38 + 1) = 881,361 multiplications.

The unrotated route takes 4,507,245, which is 5.11 times as many, and the dense Green's function takes 15,712,164, or (38/9)² = 17.83 times as many. The one-time rotation takes 3,625,884, equal to 4,507,245 − 881,361.

The four-index tensor takes 117,306 multiplications, 7.51 times fewer than the half-rotated vectors. Stored in full, it takes 116,964 numbers against their 95,418, which is 1.23 times as many. These figures are for exchange alone, and they leave out the work of building the tensor. The tensor does not supply the traces tr f^g, which the force bias and E_J need. They could also be taken from the unrotated vectors and the Green's function, but Λ is the cheaper source here, and the following counts assume that it is kept. The traces cost XNM = 95,418 products per spin, which the half-rotated route obtains without extra products from the diagonal of f. With them, the tensor route takes 117,306 + 95,418 = 212,724 multiplications, 4.14 times fewer, and stores 116,964 + 95,418 = 212,382 numbers, 2.23 times as many. For this small molecule the tensor therefore trades memory for fewer multiplications. With X/M held at its present value of 7.34, the memory ratio NM/X would be near 14 for N = 100. These are counts of multiplications and stored numbers, not run times.

The accompanying program counts the multiplications as they are executed; for the unrotated route, the dense route and the rotation it counts one vector and multiplies by X. It also checks the Green's function, the two-body factorization and the energy against explicit fermion operators in a four-orbital model with complex determinants and unequal spin populations.

**Stability**

Θ can be obtained by solving ΘS = Φ with S = Ψ†Φ, so S⁻¹ need not be formed explicitly. Two different problems can make S ill-conditioned.

The first lies in the representation. Repeated propagation can make the columns of Φ nearly dependent although the determinant they define is harmless. The cure is to factor Φ = QR, with orthonormal columns in Q, and to continue with Q. This must be done regularly during the propagation, before the columns lose their independence numerically. Θ is unchanged in exact arithmetic, but the overlap obeys

det(Ψ†Φ) = det(Ψ†Q) det R,

so the factor det R must be carried in the weight wherever the weight refers to the original Φ.

The second is physical: the walker approaches orthogonality to the trial. Let Ψ and Φ have orthonormal columns in one spin block, and let ς be the smallest singular value of S. Multiplication by Φ preserves lengths, so the largest singular value of Θ = ΦS⁻¹ is 1/ς. No other matrix for the walker's determinant removes this growth. Another matrix for the trial's determinant can keep Θ bounded, but the growth then moves into Λ.

Suppose that one singular value tends to zero in one spin block while the others stay away from zero. The divergent part of Θ then has rank one and size 1/ς. The divergent part of each f^g in that block has at most this rank and size. For a rank-one matrix v w^T,

(tr v w^T)² = (w^T v)² = tr(v w^T v w^T).

The 1/ς² terms in E_J and E_K therefore cancel within this spin, and E_L grows no faster than 1/ς. This is as it must be, since ⟨Ψ|H|Φ⟩ is finite and the overlap vanishes as ς. Numerically, the two large terms are subtracted and digits are lost. Both should therefore be computed in high precision, from the same Θ and with the same approximate integrals; a mismatch generally spoils the cancellation. If both spin blocks become singular together, as when trial and walker each have equal spin blocks, the overlap vanishes as ς² and E_L itself can grow as 1/ς².

**Failure modes**

*Squaring before summing over spin.* E_J contains the square of the total trace. Squaring the spin traces separately drops the repulsion between opposite spins.

*Wrong conjugation.* Λ contains Ψ†, whereas Θ enters f^g without conjugation. Real determinants cannot reveal an error here. A general complex Ψ exposes both a missing conjugation in Λ and a conjugated Θ, whether Φ is real or complex. The exchange sum is Σ f_ij f_ji; replacing it by Σ|f_ij|² is wrong for a general walker.

*Complex orbital bases.* There the factorization has the form (pr|qs) = Σ_g L^g_pr (L^g_sq)*, and the second factor is the matrix element (L^g†)_qs. Equation (1) must then be used with A = L^g and B = L^g†. This requires a second rotated array Ψ†L^g† and a second N×N matrix per vector, unless L^g is Hermitian. The order of the cost is unchanged.

*Several determinants in the trial.* For |Ψ⟩ = Σ_d C_d|Ψ_d⟩, linearity gives

E_L = Σ_d C_d* ⟨Ψ_d|Φ⟩ E_d / Σ_d C_d* ⟨Ψ_d|Φ⟩,

where E_d is (2) evaluated with Θ_d = Φ(Ψ_d†Φ)⁻¹. The relative overlaps now matter. They can be taken from the Θ of one reference determinant Ψ_0 with nonzero overlap, since det(Ψ_d†Θ_0) = det(Ψ_d†Φ)/det(Ψ_0†Φ). Formula (2) also cannot be used for a determinant with zero overlap, although that determinant may still contribute to the numerator.

*A stale rotation.* Λ and Ψ†h belong to one trial. If the trial or the orbital basis is changed, both must be rebuilt. Three checks are inexpensive: Ψ†Θ = 1; the energy for Φ = Ψ equals the trial's own energy up to the Cholesky error; and replacing Φ by ΦR leaves E_L unchanged. The first and third test the formation of Θ; the second exposes a stale rotation or traces squared before the spin sum. They do not catch every error above. For Φ = Ψ with orthonormal columns, f^g = Ψ†L^gΨ is Hermitian, so Σ|f_ij|² passes all three, and with a real trial so does a wrongly conjugated Θ. A comparison with an independent evaluation on a general complex walker exposes both errors, provided that the imaginary parts are compared as well.

Computed values

Only the program's output is given here, without the listing.

```
Model: M = 4 orbitals, N = 3 up, 2 down, X = 5 vectors
Model local energy, Fock space: 7.52480751 -1.17149290i hartree
Model local energy, half-rotated: 7.52480751 -1.17149290i hartree
Model local energy, Phi R in Fock space: 7.52480751 -1.17149290i hartree
Exchange products at X=3, N=2, M=8: 108 multiplications
Exchange products at X=6, N=2, M=8: 216 multiplications
Exchange products at X=3, N=4, M=8: 432 multiplications
Exchange products at X=3, N=2, M=16: 204 multiplications
SiH4 bond length: 2.80 bohr
SiH4 orbitals M: 38 (count)
SiH4 electrons per spin N: 9 (count)
Cholesky threshold: 1e-06 hartree
Cholesky vectors X: 279 (count)
X/M: 7.34 (ratio)
Time step of the kick: 0.01 1/hartree
Largest |T_ai|: 0.0394 (dimensionless)
Nuclear repulsion: 21.312227 hartree
One-body energy: -445.528117 -0.622410i hartree
Coulomb energy: 154.749091 +0.694216i hartree
Exchange energy: -21.778361 -0.071632i hartree
Local energy: -291.245160 +0.000174i hartree
Local energy, exact integrals: -291.245162 +0.000174i hartree
Cholesky error of local energy: 2.4e-06 hartree
RHF energy: -291.242879 hartree
Cholesky error, walker = trial: 2.4e-06 hartree
Local energy minus RHF energy: -0.002281 +0.000174i hartree
Quadratic amplitude formula: -0.002283 +0.000174i hartree
Half-rotated exchange, one spin: 881361 multiplications
Unrotated L with Theta, one spin: 4507245 multiplications
Dense Green's function, one spin: 15712164 multiplications
Four-index tensor, one spin: 117306 multiplications
One-time rotation of all L: 3625884 multiplications
Dense / half-rotated: 17.83 (ratio)
Unrotated / half-rotated: 5.11 (ratio)
Half-rotated / tensor: 7.51 (ratio)
Storage of half-rotated vectors: 95418 numbers
Storage of full Cholesky vectors: 402876 numbers
Storage of four-index tensor: 116964 numbers
all assertions hold
```
